# Mean-Square Field in One Phase from the Derivative of Effective Permittivity

## Problem

A composite of isotropic phases fills the space between two plane metal plates of area $A$, a distance $L$ apart. Phase $i$ has volume fraction $f_i$ and a real, positive relative permittivity $\varepsilon_i$ that does not depend on the field. The plate at $z=0$ is at potential $U$, the plate at $z=L$ at zero. No displacement leaves through the side walls, and there is no free charge between the plates. With the mean field $E_0=U/L$ and the charge $Q$ on the positive plate, the effective permittivity is defined by

$$\frac{Q}{A}=\varepsilon_0\,\varepsilon_{\rm eff}\,E_0 .$$

(a) Express $\langle E^2\rangle_i$, the average of $E^2=\mathbf E\cdot\mathbf E$ over the volume of phase $i$ alone, through the derivative $\partial\varepsilon_{\rm eff}/\partial\varepsilon_i$, taken at fixed geometry and with the other permittivities fixed.

(b) Verify the result for two layers in series, and evaluate it for 4 nm of SiO$_2$ (layer 1, on the positive plate) and 8 nm of HfO$_2$ (layer 2) at 3 V. Take the rough typical values $\varepsilon_1=3.9$ and $\varepsilon_2=20$.

## A tempting solution

The flux of $\mathbf D$ through every plane parallel to the plates is the same, because nothing leaves through the sides and there is no charge inside. The volume average of $D_z$ is therefore $Q/A$, so that

$$\varepsilon_{\rm eff}E_0=\sum_i f_i\,\varepsilon_i\langle E_z\rangle_i .\tag{1}$$

Here $\varepsilon_i$ appears as the coefficient of $f_i\langle E_z\rangle_i$. Differentiation seems to give

$$E_0\frac{\partial\varepsilon_{\rm eff}}{\partial\varepsilon_i}=f_i\langle E_z\rangle_i\qquad\text{(wrong)}.\tag{2}$$

In a laminate the field is uniform within each layer and points along $z$, so squaring $\langle E_z\rangle_i$ would give the mean square.

For the laminate, the two layers are capacitors in series. Their inverse capacitances add, and with $f_i=d_i/L$

$$\frac1{\varepsilon_{\rm eff}}=\frac{f_1}{\varepsilon_1}+\frac{f_2}{\varepsilon_2}.\tag{3}$$

Differentiating both sides with respect to $\varepsilon_i$ gives $-\varepsilon_{\rm eff}^{-2}\,\partial\varepsilon_{\rm eff}/\partial\varepsilon_i=-f_i/\varepsilon_i^2$, hence

$$\frac{\partial\varepsilon_{\rm eff}}{\partial\varepsilon_i}=f_i\frac{\varepsilon_{\rm eff}^2}{\varepsilon_i^2}.\tag{4}$$

The numbers are $f_1=1/3$, $f_2=2/3$, $E_0=3\ {\rm V}/12\ {\rm nm}=2.5$ MV/cm and $\varepsilon_{\rm eff}=8.417$. The derivatives are 1.553 for layer 1 and 0.1181 for layer 2. Equation (2) then yields

$$E_1=\frac{2.5\times1.553}{1/3}=11.6\ \text{MV/cm},\qquad E_2=\frac{2.5\times0.1181}{2/3}=0.44\ \text{MV/cm}.$$

## The fault

These fields do not add up to the applied voltage. Since 1 MV/cm is 0.1 V/nm, they imply $1.16\times4+0.044\times8\approx5.0$ V across a capacitor held at 3 V.

Equations (1), (3) and (4) are correct. The error is in (2), which treats the field as frozen while $\varepsilon_i$ changes. When $\varepsilon_1$ rises at fixed voltage, field moves from layer 1 to layer 2, and this contributes to (1) at first order.

To see how much was lost, solve for the layer fields. Continuity of $D$ gives $\varepsilon_1E_1=\varepsilon_2E_2$, and the voltage gives $f_1E_1+f_2E_2=E_0$. Substituting $E_2=\varepsilon_1E_1/\varepsilon_2$ into the second condition leads to

$$E_1=\frac{\varepsilon_2E_0}{\Delta},\qquad E_2=\frac{\varepsilon_1E_0}{\Delta},\qquad \Delta=f_1\varepsilon_2+f_2\varepsilon_1 .\tag{5}$$

Since $\partial\Delta/\partial\varepsilon_1=f_2$,

$$\frac{\partial E_1}{\partial\varepsilon_1}=-\frac{f_2\varepsilon_2E_0}{\Delta^2}=-\frac{f_2E_1}{\Delta},\qquad
\frac{\partial E_2}{\partial\varepsilon_1}=\frac{E_0(\Delta-f_2\varepsilon_1)}{\Delta^2}=\frac{f_1\varepsilon_2E_0}{\Delta^2}=\frac{f_1E_1}{\Delta}.$$

The term missing from (2) is

$$f_1\varepsilon_1\frac{\partial E_1}{\partial\varepsilon_1}+f_2\varepsilon_2\frac{\partial E_2}{\partial\varepsilon_1}=\frac{f_1f_2(\varepsilon_2-\varepsilon_1)}{\Delta}E_1 .$$

Relative to $E_0$ this is 0.833, while the frozen term $f_1E_1/E_0$ is 0.719. Their sum is 1.553, the derivative found from (4). The neglected part is larger than the part that was kept.

## Solution of (a)

What is needed is an expression for $\varepsilon_{\rm eff}$ in which the rearrangement of the field drops out. The energy, which is quadratic in the field, has this property.

**A lemma.** Let $\mathbf E=-\nabla\varphi$ be the true field, with $\mathbf D=\varepsilon_0\varepsilon\mathbf E$. Let $\mathbf E'=-\nabla\varphi'$ come from any continuous potential that takes the same values $U$ and 0 on the plates. Because $\nabla\cdot\mathbf D=0$,

$$\nabla\cdot(\varphi'\mathbf D)=\mathbf D\cdot\nabla\varphi'=-\mathbf D\cdot\mathbf E'.$$

Integrate over the volume. At internal interfaces $\varphi'$ and the normal component of $\mathbf D$ are continuous, so the contributions from the two sides cancel. The side walls give nothing, and neither does the plate where $\varphi'=0$. On the plate at $z=0$ the outward normal is $-\hat{\mathbf z}$, and $D_z$ is the charge per area. Therefore

$$\int\mathbf D\cdot\mathbf E'\,dV=U\int_{z=0}D_z\,dS=UQ=\varepsilon_0\varepsilon_{\rm eff}E_0^2\,AL .$$

Writing $\langle\cdot\rangle$ for the average over the whole volume and dividing by $\varepsilon_0AL$,

$$\langle\varepsilon\,\mathbf E\cdot\mathbf E'\rangle=\varepsilon_{\rm eff}E_0^2 .\tag{6}$$

The choice $\mathbf E'=\mathbf E$ gives the energy form, $\varepsilon_{\rm eff}E_0^2=\sum_if_i\varepsilon_i\langle E^2\rangle_i$.

**A finite change.** Now let $\mathbf E'$ be the true field after $\varepsilon_i$ has been raised to $\varepsilon_i+\delta$ at the same voltage. Denote the new permittivity distribution by $\varepsilon'$ and the new effective value by $\varepsilon_{\rm eff}'$. Equation (6) holds as written. It also holds with the two fields in exchanged roles, $\langle\varepsilon'\mathbf E'\cdot\mathbf E\rangle=\varepsilon_{\rm eff}'E_0^2$. Since $\varepsilon'-\varepsilon$ equals $\delta$ in phase $i$ and zero elsewhere, subtraction gives

$$(\varepsilon_{\rm eff}'-\varepsilon_{\rm eff})E_0^2=f_i\,\delta\,\langle\mathbf E\cdot\mathbf E'\rangle_i .\tag{7}$$

No approximation has been made so far.

**The limit.** It remains to show that $\mathbf E'\to\mathbf E$ as $\delta\to0$. Let $\mathbf g=\mathbf E'-\mathbf E$. Its potential vanishes on both plates, so the argument of the lemma gives $\langle\varepsilon\mathbf E\cdot\mathbf g\rangle=0$ and $\langle\varepsilon'\mathbf E'\cdot\mathbf g\rangle=0$. Insert $\mathbf E'=\mathbf E+\mathbf g$ in the second and subtract the first:

$$\langle\varepsilon' g^2\rangle=-\langle(\varepsilon'-\varepsilon)\,\mathbf E\cdot\mathbf g\rangle .$$

The left side is at least $\varepsilon'_{\min}\langle g^2\rangle$, where $\varepsilon'_{\min}$ is the smallest permittivity present. By the Schwarz inequality the right side is at most $|\delta|\langle E^2\rangle^{1/2}\langle g^2\rangle^{1/2}$. Hence $\langle g^2\rangle^{1/2}\le|\delta|\langle E^2\rangle^{1/2}/\varepsilon'_{\min}$, which vanishes with $\delta$. Dividing (7) by $\delta$ and taking the limit,

$$\boxed{\,f_i\langle E^2\rangle_i=E_0^2\,\frac{\partial\varepsilon_{\rm eff}}{\partial\varepsilon_i}\,}\tag{8}$$

The same formula would follow from differentiating the energy form with the fields frozen. That shortcut works because the neglected first-order term, $2\langle\varepsilon\mathbf E\cdot\mathbf g\rangle$, is zero. The corresponding term in (1), $\langle\varepsilon g_z\rangle$, has no reason to vanish.

**Two consequences.** If all permittivities are multiplied by a common factor at fixed voltage, the potential is unchanged and $Q$ grows by that factor. Thus $\varepsilon_{\rm eff}$ is homogeneous of degree one, and $\sum_i\varepsilon_i\,\partial\varepsilon_{\rm eff}/\partial\varepsilon_i=\varepsilon_{\rm eff}$. By (8) the fraction of the energy stored in phase $i$ is

$$w_i=\frac{f_i\varepsilon_i\langle E^2\rangle_i}{\varepsilon_{\rm eff}E_0^2}=\frac{\varepsilon_i}{\varepsilon_{\rm eff}}\frac{\partial\varepsilon_{\rm eff}}{\partial\varepsilon_i}.\tag{9}$$

Secondly, $\langle E^2\rangle_i-|\langle\mathbf E\rangle_i|^2=\langle|\mathbf E-\langle\mathbf E\rangle_i|^2\rangle_i\ge0$. The root of the mean square is thus an upper bound on the magnitude of the phase's mean field, and equals it when the field in the phase is uniform. It does not give the peak field, which is what matters for local breakdown.

## Solution of (b)

Combining (4) with (8) and cancelling $f_i$,

$$\langle E^2\rangle_i=\frac{E_0^2}{f_i}\,f_i\frac{\varepsilon_{\rm eff}^2}{\varepsilon_i^2}=\left(\frac{\varepsilon_{\rm eff}E_0}{\varepsilon_i}\right)^2 .$$

For the independent route, put (3) over a common denominator: $\varepsilon_{\rm eff}=\varepsilon_1\varepsilon_2/\Delta$. The fields (5), which came from the boundary conditions, are then $E_i=\varepsilon_{\rm eff}E_0/\varepsilon_i$. Their squares agree with the result above for both layers, which verifies the identity.

Numerically,

$$E_1=2.5\sqrt{\frac{1.553}{1/3}}=5.40\ \text{MV/cm},\qquad E_2=2.5\sqrt{\frac{0.1181}{2/3}}=1.05\ \text{MV/cm}.$$

The mean squares are 29.1 and 1.11 (MV/cm)$^2$. The voltages, $0.540\times4=2.16$ V and $0.105\times8=0.84$ V, now add to 3 V. The displacement is 1.86 µC/cm$^2$. By (9), the SiO$_2$ holds 72% of the energy in one third of the volume.

Two limits show what the derivative measures. For $\varepsilon_1\ll\varepsilon_2$, (5) gives $E_1\to E_0/f_1$: the whole voltage falls on layer 1. For $\varepsilon_1\gg\varepsilon_2$, $E_1\to0$, and $\varepsilon_{\rm eff}$ no longer responds to $\varepsilon_1$. If the layers instead run from plate to plate, side by side, then $\varepsilon_{\rm eff}=\sum_if_i\varepsilon_i$. The derivative is $f_i$, and (8) gives $\langle E^2\rangle_i=E_0^2$, as it must when every layer spans the same voltage.

## A case with a non-uniform field

The laminate cannot show how a mean square differs from a squared mean. Consider therefore a two-dimensional square cell with a centred square inclusion of half the cell's side, so that $f_2=0.25$. Keep the same two permittivities, with the larger one in the inclusion, and set $E_0=1$. A finite-element solution on a $40\times40$ mesh gives $\varepsilon_{\rm eff}\approx5.54$ from the plate charge.

Repeating the solution with slightly altered $\varepsilon_2$ gives $\partial\varepsilon_{\rm eff}/\partial\varepsilon_2=0.042838$. Direct integration of the squared field gives the same value for $f_2\langle E^2\rangle_2$. Dividing by $f_2$ yields $\langle E^2\rangle_2=0.171$, which is 3.2% above the square of the mean field in the inclusion (about 3.1% on finer meshes). Halving the mesh spacing moves $\langle E^2\rangle_2$ by $-0.3\%$. This cell has a known closed form, $\varepsilon_{\rm eff}=\varepsilon_1\sqrt{(\varepsilon_1+3\varepsilon_2)/(3\varepsilon_1+\varepsilon_2)}$, which gives $\varepsilon_{\rm eff}=5.537$, a derivative of 0.04264 and $\langle E^2\rangle_2=0.1706$. The $40\times40$ derivative is thus 0.5% high. The two routes agree with each other to the digits shown, but only the first two digits are converged.

The cancellation behind (8) is also visible. When $\varepsilon_2$ is raised by 1%, or 0.2, the field changes contribute $-0.0120$ from the inclusion and $+0.0120$ from its surroundings to $2\langle\varepsilon\mathbf E\cdot\mathbf g\rangle$. Each is larger than the surviving term, $0.2\times0.0428=0.0086$ (0.0085 when converged).

## Where the identity changes or fails

**Losses.** In a sinusoidal field, $\varepsilon_i$ and $\mathbf E$ become complex. The derivation of (7) involves no complex conjugation, so the derivative yields $f_i\langle\mathbf E\cdot\mathbf E\rangle_i$ and not $f_i\langle|\mathbf E|^2\rangle_i$. With $\varepsilon_2=20-20\mathrm j$ in the inclusion above, the derivative is $0.0099+0.0267\mathrm j$, while $f_2\langle|\mathbf E|^2\rangle_2=0.0286$. Taking the real part would be wrong by a factor of about three. The modulus, 0.0285, is close in this case. These values are for the $40\times40$ mesh; refinement lowers the real part of the derivative by about 2% and the other values by less than 1%. For the series laminate the modulus suffices, because each layer has a single complex field component and $|E_i^2|=|E_i|^2$.

**Free charge at the interface.** With a sheet charge $s$ per area, the boundary condition becomes $\varepsilon_2E_2-\varepsilon_1E_1=s/\varepsilon_0$. Inserting $E_2=(\varepsilon_1E_1+s/\varepsilon_0)/\varepsilon_2$ into $f_1E_1+f_2E_2=E_0$, and then solving for $E_2$, gives

$$E_1=\frac{\varepsilon_2E_0-f_2s/\varepsilon_0}{\Delta},\qquad E_2=\frac{\varepsilon_1E_0+f_1s/\varepsilon_0}{\Delta}.\tag{10}$$

A constant $s$ shifts the plate charge $\varepsilon_0\varepsilon_1E_1A$ by a constant and leaves $dQ/dU$ alone. A capacitance measurement therefore still returns the charge-free $\varepsilon_{\rm eff}$, and (8) returns the charge-free fields, which are no longer the actual ones.

**Leakage.** Suppose that HfO$_2$ has a constant conductivity $\sigma_2$, that SiO$_2$ insulates, and that the interface starts uncharged. Current leaving the interface through layer 2 gives $ds/dt=-\sigma_2E_2$. From (10), $dE_2/dt=(f_1/\varepsilon_0\Delta)\,ds/dt=-E_2/\tau$, with

$$\tau=\frac{\varepsilon_0\Delta}{f_1\sigma_2}=\frac{\varepsilon_0(\varepsilon_1d_2+\varepsilon_2d_1)}{\sigma_2d_1}.$$

For a rough $\sigma_2=10^{-14}$ S/cm this is about 250 s. Thereafter $E_1$ approaches $U/d_1=7.5$ MV/cm. The dielectric division of the voltage applies for times much shorter than $\tau$.

## The model beside a real capacitor

Against rough breakdown fields of 10 MV/cm for SiO$_2$ and 4 MV/cm for HfO$_2$, the layers stand at 54% and 26%. If the SiO$_2$ blocks all current, interface charging raises its share to 75%. In the stated bias this is not assured: electrons reach the interface through the HfO$_2$, and those in its conduction band meet a barrier of only $3.7-2.2=1.5$ eV. They can tunnel on through the SiO$_2$ instead of accumulating, and its field then stays lower. Only electrons held in deep traps would charge the interface as assumed. A semiclassical estimate for electrons tunnelling from the electrode on the SiO$_2$ side, which requires the reversed bias, uses rough barriers of 3.7 and 2.2 eV and rough effective masses of 0.42 and 0.2 electron masses for SiO$_2$ and HfO$_2$. At the initial fields it gives about $10^{-11}$ A/cm$^2$, far below the assumed HfO$_2$ leakage of $10^{-8}$ A/cm$^2$. With the full 3 V across the SiO$_2$ it would give about $3\times10^{-9}$ A/cm$^2$, so in that bias the SiO$_2$ is no longer a perfect insulator at late times, and its field would level off near 7.2 MV/cm instead of 7.5 if every tunnelled electron were captured at the interface. This is not assured either: at such fields the electrons arrive about 0.7 eV above the HfO$_2$ conduction-band edge and may pass on to the far electrode. The HfO$_2$ leakage varies by orders of magnitude between films, and $\tau$ varies inversely with it. The late field depends on it too: with a tenfold smaller leakage, the field in the reversed bias would level off near 6.5 MV/cm under the same assumption. These figures depend exponentially on the rough inputs. An SiO$_2$ mass between 0.35 and 0.50 moves the current at 7.5 MV/cm from $10^{-7}$ to $10^{-10}$ A/cm$^2$ and the 7.2 MV/cm level from 6.1 to 7.5. Shifting both barriers by $\pm0.3$ eV moves that level between 6.4 and 7.5.

Charge, electrodes and roughness all change the short-time fields by a few percent. A fixed positive interface charge of $10^{12}$ elementary charges per cm$^2$ changes $E_1^2$ by $-5\%$ and $E_2^2$ by $+13\%$. A screening length of 0.05 nm in each metal, treated as a vacuum gap, lowers both fields by 7%. Where roughness thins the SiO$_2$ by 0.2 nm at fixed total thickness, $E_1$ rises by 3%. For given permittivities, effects of this size can together shift the short-time fields by up to about 11% with this positive charge, and by about 15% (in $E_2$) if the charge is negative and the SiO$_2$ locally thicker, although the identity is exact within the model. The uncertainty of the rough permittivities comes on top of this.

Equation (9) also converts a material drift into a capacitance drift. If $\varepsilon_2$ rises by 0.90%, a rough figure for 60 K of heating, then $\varepsilon_{\rm eff}$ rises by $0.281\times0.90\%=0.253\%$ at fixed geometry. Direct use of (3) gives 0.251%. Equation (7) explains the difference: a finite change involves $E_2E_2'$ instead of $E_2^2$, and $E_2'$ is 0.6% smaller than $E_2$. The remaining figures are in the numerical output below.

## Computed values

```
Square inclusion, side half the cell, E0 = 1, 40x40 mesh
eps_eff from plate charge: 5.5399
d eps_eff/d eps2, difference: 0.042838
f2 <E^2>_2, quadrature: 0.042838
d eps_eff/d eps1, difference: 1.200801
f1 <E^2>_1, quadrature: 1.200801
<E^2>_2 / |<E>_2|^2: 1.0323
<E^2>_2 shift, 40 to 80 mesh: -0.286 %
cross term, phase 1, eps2 +1%: 0.012004
cross term, phase 2, eps2 +1%: -0.012004
lossy eps2 = 20.0-20.0j: derivative 0.00988+0.02673j
lossy f2<E.E>_2 0.00988+0.02673j, f2<|E|^2>_2 0.02864
Laminate SiO2 (1) / HfO2 (2)
d1, d2: 4.0, 8.0 nm; voltage 3.0 V
eps1, eps2: 3.9, 20.0; f1, f2: 0.3333, 0.6667
mean field E0: 2.5000 MV/cm
eps_eff: 8.4173
d eps_eff/d eps1: 1.5527
d eps_eff/d eps2: 0.1181
rms fields from derivative: 5.3957, 1.0522 MV/cm
fields from boundary cond.: 5.3957, 1.0522 MV/cm
mean squares: 29.113, 1.107 (MV/cm)^2
displacement: 1.8632 uC/cm2
energy shares: 0.7194, 0.2806
Neglected effects (rough inputs)
breakdown fields: 10, 4 MV/cm
field/breakdown: 0.54, 0.26
barriers 3.7, 2.2 eV; masses 0.42, 0.2 m_e
tunnel current, SiO2 side: 7.6e-12 A/cm2
time displacement/tunnel current: 2.4e+05 s
thick-oxide WKB / Fowler-Nordheim: 0.983
HfO2 conductivity: 1.0e-14 S/cm
HfO2 leakage current: 1.1e-08 A/cm2
interface charging time: 246 s
late SiO2 field: 7.50 MV/cm
fixed interface charge: 1e+12 per cm2
its change of E1^2, E2^2: -4.8, 12.8 %
screening length per electrode: 0.05 nm
field lost to electrode screening: 6.6 %
SiO2 thinning by roughness: 0.2 nm
its rise of E1: 3.0 %
quadratic coefficient of eps2: 0.10 nm2/V2
eps2 shift by field: 0.11 %
eps2 shift, 60 K at 150 ppm/K: 0.90 %
resulting eps_eff shift, identity: 0.253 %
resulting eps_eff shift, direct: 0.251 %
```
